# Why interface width weakens high-angle X-ray reflectivity of low-k films: verification in Python

```python
# Result under test: an interface whose density gradient is a Gaussian of rms
# width sigma reflects, for q far above the critical value qc,
#     R(q) = (4 pi r_e drho / q^2)^2 * exp(-q^2 sigma^2).
# q: normal momentum transfer (1/nm); drho: electron density step (1/nm^3);
# r_e: classical electron radius (nm); qc^2 = 16 pi r_e rho.
# The reference is a full multiple-reflection recursion on sliced profiles.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import ndtr, expit

r_e = physical_constants["classical electron radius"][0] * 1e9

# Rough typical values for a porous organosilicate film on silicon
wavelength = 0.154                      # nm
k0 = 2 * np.pi / wavelength
rho_skeleton, porosity = 450.0, 0.30
rho_film = rho_skeleton * (1 - porosity)
rho_si = 700.0
sig_top, sig_buried, d_film = 0.6, 0.3, 100.0     # nm
mu_film, mu_si = 30e-7, 150e-7          # 1/nm (30 and 150 per cm)
slit = np.radians(0.02)                 # detector opening in the plane
side = np.radians(1.0)                  # detector opening sideways
xi_rough, a_pore = 20.0, 0.7            # nm, correlation lengths
qc = np.sqrt(16 * np.pi * r_e * rho_film)
q_ref = 2.0


def reflect(q, rho, thick, mu=None):
    """Reflectance and transmittance of a layer stack, all orders."""
    q = np.atleast_1d(np.asarray(q, float))
    rho = np.asarray(rho, float)
    mu = np.zeros_like(rho) if mu is None else np.asarray(mu, float)
    Q = np.sqrt(q[None, :]**2 - 16 * np.pi * r_e * rho[:, None]
                + 4j * k0 * mu[:, None])
    X = np.zeros(q.size, complex)
    trans = np.ones(q.size, complex)
    for j in range(len(rho) - 2, -1, -1):
        r = (Q[j] - Q[j + 1]) / (Q[j] + Q[j + 1])
        half = np.exp(0.5j * Q[j + 1] * thick[j + 1])
        den = 1 + r * X * half**2
        trans = (1 + r) * half * trans / den
        X = (r + X * half**2) / den
    return np.abs(X)**2, (Q[-1].real / Q[0].real) * np.abs(trans)**2


def slices(positions, widths, levels, n=300):
    """Slice error-function transitions between the given levels."""
    edges = np.concatenate([p + np.linspace(-6 * s, 6 * s, n + 1)
                            for p, s in zip(positions, widths)])
    mid = 0.5 * (edges[1:] + edges[:-1])
    val = np.full(mid.size, float(levels[0]))
    for i, (p, s) in enumerate(zip(positions, widths)):
        val += (levels[i + 1] - levels[i]) * ndtr((mid - p) / s)
    val = np.concatenate([[levels[0]], val, [levels[-1]]])
    return val, np.concatenate([[0.0], np.diff(edges), [0.0]])


def form_factor(profile, q):
    """Sum of density increments times their phase factors."""
    z = np.linspace(-15, 15, 15001)
    zm = 0.5 * (z[1:] + z[:-1])
    return np.sum(np.diff(profile(z)) * np.exp(1j * q * zm))


# --- Form factors from the density profiles
s_log = sig_top * np.sqrt(3) / np.pi
gauss_profile = lambda z: ndtr(z / sig_top)
logistic_profile = lambda z: expit(z / s_log)
q_list = np.array([1.0, 2.0, 3.0, 4.0])
damping = np.exp(-(q_list * sig_top)**2)
logistic = (np.pi * q_list * s_log / np.sinh(np.pi * q_list * s_log))**2
for i, q in enumerate(q_list):
    assert abs(abs(form_factor(gauss_profile, q))**2 / damping[i] - 1) < 1e-4
    assert abs(abs(form_factor(logistic_profile, q))**2
               / logistic[i] - 1) < 1e-4
# leading order depends only on the rms width, whatever the shape
small = -np.log(abs(form_factor(logistic_profile, 0.2))**2)
assert abs(small / (0.2 * sig_top)**2 - 1) < 0.01

# --- Single interface: all-order reflectivity against the kinematic law
rho_g, th_g = slices([0.0], [sig_top], [0.0, rho_film])
R_rough, _ = reflect(q_list, rho_g, th_g)
R_sharp, _ = reflect(q_list, [0, rho_film], [0, 0])
R_kin_sharp = (4 * np.pi * r_e * rho_film / q_list**2)**2
assert np.all(np.abs(R_sharp / R_kin_sharp - 1) < 1.5 * (qc / q_list)**2)
exact_damping = R_rough / R_sharp
assert np.all(np.abs(exact_damping / damping - 1) < 0.03)

# --- Near and below the critical value
q_near = 1.1 * qc
Rr, Tr = reflect(q_near, rho_g, th_g)
Rs, Ts = reflect(q_near, [0, rho_film], [0, 0])
loss_exact = -np.log(Rr / Rs)[0]
loss_kin = (q_near * sig_top)**2
loss_nc = q_near * np.sqrt(q_near**2 - qc**2) * sig_top**2
assert abs(loss_exact / loss_nc - 1) < 0.05
assert abs(loss_exact / loss_kin - 1) > 0.3
assert Rr[0] < Rs[0] and abs((Rs - Rr - Tr + Ts)[0]) < 1e-9
R_below = reflect(0.9 * qc, rho_g, th_g)[0][0]
assert abs(R_below - 1) < 1e-9

# --- Laterally rough surface with Gaussian, correlated heights
rng = np.random.default_rng(5)
L, smooth = 1024, 2.0
k = 2 * np.pi * np.fft.fftfreq(L)
filt = np.exp(-0.5 * smooth**2 * (k[:, None]**2 + k[None, :]**2))
h = np.fft.ifft2(np.fft.fft2(rng.standard_normal((L, L))) * filt).real
h = (h - h.mean()) * sig_top / h.std()
wave = np.exp(1j * q_ref * h)
specular = abs(wave.mean())**2
x2 = (q_ref * sig_top)**2
assert abs(specular / np.exp(-x2) - 1) < 0.03
for z in (-0.6, 0.3, 0.9):              # averaged density is the same erf
    assert abs(np.mean(h < z) - ndtr(z / sig_top)) < 0.01
# diffuse intensity close to the specular direction, summed sideways
cols = np.r_[1:11, L - 10:L]
strip = np.mean(np.abs(np.fft.fft(wave, axis=1)[:, cols] / L)**2)
x = np.arange(-L // 2, L // 2)
corr = np.exp(-x**2 / (4 * smooth**2))
strip_formula = np.sum(np.exp(-x2 * (1 - corr)) - np.exp(-x2)) / L
assert abs(strip / strip_formula - 1) < 0.10

# --- Width and porosity read from the single-interface curve
q_fit = np.linspace(1, 3, 60)
R_fit, _ = reflect(q_fit, rho_g, th_g)
slope = np.polyfit(q_fit**2, np.log(q_fit**4 * R_fit), 1)[0]
sigma_fit = np.sqrt(-slope)
assert abs(sigma_fit - sig_top) < 0.015
i_ref = int(np.where(q_list == q_ref)[0][0])
rho_false = q_ref**2 * np.sqrt(R_rough[i_ref]) / (4 * np.pi * r_e)
porosity_false = 1 - rho_false / rho_skeleton

# --- Film on silicon: two interfaces, each with its own factor
pos, wid = [0.0, d_film], [sig_top, sig_buried]
rho_s, th_s = slices(pos, wid, [0.0, rho_film, rho_si])
mu_s, _ = slices(pos, wid, [0.0, mu_film, mu_si])


def amplitudes(q):
    return (rho_film * np.exp(-(q * sig_top)**2 / 2),
            (rho_si - rho_film) * np.exp(-(q * sig_buried)**2 / 2))


q_f = np.linspace(2.0, 2.3, 301)
a1, a2 = amplitudes(q_f)
R_two = (4 * np.pi * r_e / q_f**2)**2 * np.abs(
    a1 + a2 * np.exp(1j * np.sqrt(q_f**2 - qc**2) * d_film))**2
R_stack, _ = reflect(q_f, rho_s, th_s)
fringe_error = np.max(np.abs(R_two - R_stack)) / R_stack.max()
assert fringe_error < 0.06


def fringe_mean(q, mu=None):
    """Mean of q^4 R over about five fringes centred at q."""
    span = 5 * 2 * np.pi / d_film
    qq = q + span * ((np.arange(400) + 0.5) / 400 - 0.5)
    return np.mean(qq**4 * reflect(qq, rho_s, th_s, mu)[0])


b1, b2 = amplitudes(q_ref)
mean_exact = fringe_mean(q_ref)
mean_formula = (4 * np.pi * r_e)**2 * (b1**2 + b2**2)
assert abs(mean_formula / mean_exact - 1) < 0.06
share_buried = b2**2 / (b1**2 + b2**2)
sigma_false = np.sqrt(np.log(fringe_mean(1.0) / fringe_mean(3.0)) / 8.0)
assert sig_buried < sigma_false < sig_top
contrast = 2 * b1 * b2 / (b1**2 + b2**2)
c1, c2 = rho_film, rho_si - rho_film
contrast_sharp = 2 * c1 * c2 / (c1**2 + c2**2)
absorption_loss = 1 - fringe_mean(q_ref, mu_s) / mean_exact

# --- Diffuse light in the detector, relative to the top specular signal
# The roughness term takes all sideways scattering as accepted; the sideways
# opening enters only the pore term.
def rough_in_slit(q):
    s2 = (q * sig_top)**2
    area = quad(lambda t: np.expm1(s2 * np.exp(-(t / xi_rough)**2)),
                -8 * xi_rough, 8 * xi_rough, limit=200)[0]
    return 0.5 * q * slit / (2 * np.pi) * area


def pores_in_slit(q, R_top):
    spectrum = quad(lambda r: 4 * np.pi * r * np.exp(-r / a_pore)
                    * np.sin(q * r) / q, 0, 40 * a_pore, limit=400)[0]
    closed = 8 * np.pi * a_pore**3 / (1 + (q * a_pore)**2)**2
    assert abs(spectrum / closed - 1) < 1e-5
    per_length = (r_e * rho_skeleton)**2 * porosity * (1 - porosity) * spectrum
    path = d_film / (q * wavelength / (4 * np.pi))
    return per_length * path * slit * side / R_top


print(f"classical electron radius: {r_e:.4e} nm")
print(f"wavelength: {wavelength} nm")
print(f"skeleton density: {rho_skeleton:.0f} electrons/nm^3")
print(f"true porosity: {100*porosity:.0f} %")
print(f"film density: {rho_film:.0f} electrons/nm^3")
print(f"silicon density: {rho_si:.0f} electrons/nm^3")
print(f"film thickness: {d_film:.0f} nm")
print(f"top width: {sig_top} nm; buried width: {sig_buried} nm")
print(f"critical q of film: {qc:.4f} 1/nm")
for i, q in enumerate(q_list):
    ang = np.degrees(np.arcsin(q * wavelength / (4 * np.pi)))
    print(f"q = {q:.0f} 1/nm: grazing angle {ang:.3f} deg, "
          f"phase spread {q*sig_top:.2f} rad")
    print(f"  damping: Gaussian {damping[i]:.5f}, all orders "
          f"{exact_damping[i]:.5f}, logistic {logistic[i]:.5f}")
    print(f"  R of top interface: sharp {R_sharp[i]:.3e}, "
          f"graded {R_rough[i]:.3e}")
print(f"kinematic / all-order sharp R at q = 1 and 2 1/nm: "
      f"{R_kin_sharp[0]/R_sharp[0]:.4f}, {R_kin_sharp[1]/R_sharp[1]:.4f}")
print(f"near-critical test at q = {q_near:.4f} 1/nm, -ln(damping):")
print(f"  all orders {loss_exact:.5f}, Nevot-Croce {loss_nc:.5f}, "
      f"kinematic {loss_kin:.5f}")
print(f"R of graded interface at 0.9 qc, no absorption: {R_below:.6f}")
print(f"random surface, fixed normal q = 2 1/nm, all lateral q: specular share {specular:.4f}, "
      f"diffuse share {1-specular:.4f}")
print(f"random surface, near-specular diffuse / formula: "
      f"{strip/strip_formula:.3f}")
print(f"top width from slope, q = 1 to 3 1/nm: {sigma_fit:.4f} nm")
print(f"density if top is taken as sharp, q = 2 1/nm: "
      f"{rho_false:.1f} electrons/nm^3")
print(f"porosity if top is taken as sharp: {100*porosity_false:.1f} %")
print(f"buried share of fringe-mean intensity, q = 2 1/nm: "
      f"{100*share_buried:.1f} %")
print(f"fringe contrast, q = 2 1/nm: sharp {contrast_sharp:.3f}, "
      f"graded {contrast:.3f}")
print(f"two-interface formula, largest error / peak R: {fringe_error:.4f}")
print(f"single width forced on whole film: {sigma_false:.3f} nm")
print(f"absorption: film {mu_film*1e7:.0f} 1/cm, "
      f"silicon {mu_si*1e7:.0f} 1/cm")
print(f"absorption loss of fringe mean, q = 2 1/nm: "
      f"{100*absorption_loss:.2f} %")
print(f"detector opening: {np.degrees(slit):.2f} deg in plane, "
      f"{np.degrees(side):.1f} deg sideways (pores only)")
print(f"correlation lengths: roughness {xi_rough:.0f} nm, "
      f"pores {a_pore} nm")
for q, R_top in ((2.0, R_rough[1]), (4.0, R_rough[3])):
    print(f"diffuse / top specular at q = {q:.0f} 1/nm: roughness "
          f"{100*rough_in_slit(q):.2f} %, pores "
          f"{100*pores_in_slit(q, R_top):.2f} %")
print("all assertions hold")
```

Output:

```
classical electron radius: 2.8179e-06 nm
wavelength: 0.154 nm
skeleton density: 450 electrons/nm^3
true porosity: 30 %
film density: 315 electrons/nm^3
silicon density: 700 electrons/nm^3
film thickness: 100 nm
top width: 0.6 nm; buried width: 0.3 nm
critical q of film: 0.2112 1/nm
q = 1 1/nm: grazing angle 0.702 deg, phase spread 0.60 rad
  damping: Gaussian 0.69768, all orders 0.70333, logistic 0.70620
  R of top interface: sharp 1.302e-04, graded 9.157e-05
q = 2 1/nm: grazing angle 1.404 deg, phase spread 1.20 rad
  damping: Gaussian 0.23693, all orders 0.23880, logistic 0.27920
  R of top interface: sharp 7.864e-06, graded 1.878e-06
q = 3 1/nm: grazing angle 2.107 deg, phase spread 1.80 rad
  damping: Gaussian 0.03916, all orders 0.03946, logistic 0.07646
  R of top interface: sharp 1.544e-06, graded 6.092e-08
q = 4 1/nm: grazing angle 2.810 deg, phase spread 2.40 rad
  damping: Gaussian 0.00315, all orders 0.00317, logistic 0.01695
  R of top interface: sharp 4.874e-07, graded 1.547e-09
kinematic / all-order sharp R at q = 1 and 2 1/nm: 0.9556, 0.9889
near-critical test at q = 0.2324 1/nm, -ln(damping):
  all orders 0.00810, Nevot-Croce 0.00810, kinematic 0.01944
R of graded interface at 0.9 qc, no absorption: 1.000000
random surface, fixed normal q = 2 1/nm, all lateral q: specular share 0.2359, diffuse share 0.7641
random surface, near-specular diffuse / formula: 0.997
top width from slope, q = 1 to 3 1/nm: 0.6032 nm
density if top is taken as sharp, q = 2 1/nm: 154.8 electrons/nm^3
porosity if top is taken as sharp: 65.6 %
buried share of fringe-mean intensity, q = 2 1/nm: 81.5 %
fringe contrast, q = 2 1/nm: sharp 0.980, graded 0.777
two-interface formula, largest error / peak R: 0.0339
single width forced on whole film: 0.387 nm
absorption: film 30 1/cm, silicon 150 1/cm
absorption loss of fringe mean, q = 2 1/nm: 1.87 %
detector opening: 0.02 deg in plane, 1.0 deg sideways (pores only)
correlation lengths: roughness 20 nm, pores 0.7 nm
diffuse / top specular at q = 2 1/nm: roughness 0.51 %, pores 0.44 %
diffuse / top specular at q = 4 1/nm: roughness 56.15 %, pores 29.93 %
all assertions hold
```
